\section{Mean interface heating by ultrasonic sliding}

An ultrasonic tool presses an aluminium ribbon onto a pad and makes it slide back and forth. Friction heats the interface. Let $P$ be the normal force, $\mu$ the coefficient of friction, $X$ the amplitude of the relative displacement, $f$ its frequency, $a$ the radius of the contact circle, and $k_1$, $k_2$ the thermal conductivities of the two bodies. The result derived below is
\begin{equation}
\Delta T=\frac{32\,\mu P X f}{3\pi^2 a\,(k_1+k_2)} ,
\label{eq:result}
\end{equation}
where $\Delta T$ is the temperature rise averaged over one vibration cycle and over the contact circle.

\subsection{Premises and conventions}

\begin{enumerate}
\item \textbf{Sliding.} The relative displacement of the two surfaces is $u(t)=X\sin(2\pi f t)$. The amplitude $X$ is measured from the mid-position to one turning point, so the peak-to-peak travel is $2X$. The whole contact slides, and it is at rest only at the instants of reversal.
\item \textbf{Friction.} The force $P$ and the coefficient $\mu$ are constant. The friction force has magnitude $\mu P$ and opposes the sliding velocity. All friction work becomes heat at the interface, and the interface stores no heat.
\item \textbf{Bodies.} Each body is a half-space with constant, isotropic conductivity $k_i$ and constant heat capacity per volume $C_i$, where $i=1,2$. Far from the contact both bodies are at the same temperature, from which all rises are counted.
\item \textbf{Contact.} Heat enters each body through a circle of radius $a$. The circle is held fixed on both surfaces in the heat problem. Outside it the surfaces are insulated.
\item \textbf{Heat distribution.} The cycle-averaged heat flux into each body is uniform over the circle. The heat divides between the bodies so that their mean surface temperatures over the circle are equal.
\item \textbf{Periodic state.} The starting transient has died out, and the temperature repeats with period $1/f$.
\end{enumerate}

The derivation has four parts: the friction power, the reduction to a steady heat problem, the mean temperature of one heated half-space, and the division of heat between two.

\subsection{Friction power}

The rate at which friction work turns into heat is the friction force times the sliding speed, $\mu P\,|\dot u(t)|$. Its average over one period is
\begin{equation}
Q=f\int_0^{1/f}\mu P\,|\dot u(t)|\,dt
=\mu P f\int_0^{1/f}|\dot u(t)|\,dt .
\label{eq:average}
\end{equation}
The last integral is the path length travelled in one period. Starting from the mid-position, the surface moves a distance $X$ to one turning point, $2X$ to the other, and $X$ back to the middle. The path length is therefore $4X$, and
\begin{equation}
Q=4\mu P X f .
\label{eq:power}
\end{equation}

The absolute value in Eq.~(\ref{eq:average}) matters. The velocity itself averages to zero, but the friction force reverses together with the velocity, so both half-cycles produce heat.

If the velocity amplitude $v_0=2\pi fX$ is known instead of the displacement amplitude, substituting $Xf=v_0/(2\pi)$ gives
\begin{equation}
Q=\frac{2}{\pi}\,\mu P v_0 .
\label{eq:velocity}
\end{equation}

\subsection{From a periodic to a steady problem}

The friction power pulsates, so the temperature rise $T_i(\mathbf r,t)$ in body $i$ does too. It obeys the heat equation
\begin{equation}
C_i\frac{\partial T_i}{\partial t}=k_i\nabla^2T_i .
\label{eq:heat}
\end{equation}
Define the cycle average
\begin{equation}
\theta_i(\mathbf r)=f\int_0^{1/f}T_i(\mathbf r,t)\,dt .
\end{equation}
Averaging the left side of Eq.~(\ref{eq:heat}) gives
\begin{equation}
f\int_0^{1/f}C_i\frac{\partial T_i}{\partial t}\,dt
=fC_i\left[T_i(\mathbf r,1/f)-T_i(\mathbf r,0)\right]=0 ,
\end{equation}
because the temperature is periodic. Since $k_i$ is constant, averaging the right side gives $k_i\nabla^2\theta_i$. Hence
\begin{equation}
\nabla^2\theta_i=0 .
\label{eq:laplace}
\end{equation}

The boundary conditions are linear and can be averaged in the same way. The averaged flux is a constant $q_i$ inside the circle and zero outside it, and $\theta_i$ tends to zero far away. The heat capacities have dropped out: the cycle-averaged temperature is that of a steady problem driven by the cycle-averaged power.

Let $Q_i=\pi a^2q_i$ be the average heat flow into body $i$. Because the interface stores no heat,
\begin{equation}
Q_1+Q_2=Q .
\label{eq:balance}
\end{equation}

\subsection{A point source on an insulated surface}

Consider first a small heat flow $dQ_i$ entering body $i$ at one surface point. Let $\rho$ be the distance from that point, and try
\begin{equation}
d\theta_i=\frac{B}{\rho} .
\end{equation}
This function satisfies Eq.~(\ref{eq:laplace}) for $\rho>0$ and vanishes far away. With $z$ the depth below the surface,
\begin{equation}
\frac{\partial}{\partial z}\frac{B}{\rho}=-\frac{Bz}{\rho^3},
\end{equation}
which is zero at $z=0$ for $\rho>0$. No heat crosses the surface except at the source, as required.

The constant $B$ follows from the heat flow through a hemisphere of radius $\rho$. The outward flux is $k_iB/\rho^2$ and the area is $2\pi\rho^2$, so $dQ_i=2\pi k_iB$. Therefore
\begin{equation}
d\theta_i=\frac{dQ_i}{2\pi k_i\rho} .
\label{eq:point}
\end{equation}

The problem is linear, so the contributions of all heated surface elements add. An element $dA'$ at $\mathbf r'$ receives $q_i\,dA'$, and at a surface point $\mathbf r$
\begin{equation}
\theta_i(\mathbf r)=\frac{q_i}{2\pi k_i}\int_{\rm circle}
\frac{dA'}{|\mathbf r-\mathbf r'|} .
\label{eq:superposition}
\end{equation}

\subsection{Mean temperature over the circle}

The mean rise over the circle is the integral of Eq.~(\ref{eq:superposition}) divided by the area $\pi a^2$:
\begin{equation}
\bar\theta_i=\frac{q_i}{2\pi k_i}\,\frac{J}{\pi a^2},
\qquad
J=\int_{\rm circle}\int_{\rm circle}\frac{dA\,dA'}{|\mathbf r-\mathbf r'|} .
\label{eq:Jdef}
\end{equation}
The double integral $J$ runs over all pairs of points in the circle. It can be found in two short steps.

\textbf{Step 1: a point on the rim.} Take a disc of radius $s$ and a point on its rim. Use polar coordinates $(\rho,\varphi)$ centred on that point, with $\varphi$ measured from the diameter through it. The disc covers $0\le\rho\le2s\cos\varphi$ and $-\pi/2\le\varphi\le\pi/2$. The area element $\rho\,d\rho\,d\varphi$ cancels the factor $1/\rho$, so
\begin{equation}
\int_{\rm disc}\frac{dA'}{\rho}
=\int_{-\pi/2}^{\pi/2}2s\cos\varphi\,d\varphi=4s .
\label{eq:rim}
\end{equation}

\textbf{Step 2: all pairs.} In each pair, call the point farther from the centre the outer point. Exchanging $\mathbf r$ and $\mathbf r'$ leaves $1/|\mathbf r-\mathbf r'|$ unchanged. Pairs in which $\mathbf r$ is the outer point therefore contribute half of $J$. Pairs with equal distances from the centre form a set of zero measure and contribute nothing.

Let the outer point lie at distance $s$ from the centre. Its partners fill the disc of radius $s$, and the outer point sits on the rim of that disc. By Eq.~(\ref{eq:rim}) the integral over the partners is $4s$. The outer points between $s$ and $s+ds$ occupy the area $2\pi s\,ds$. Hence
\begin{equation}
J=2\int_0^a(4s)(2\pi s)\,ds=\frac{16\pi a^3}{3} .
\label{eq:J}
\end{equation}

Inserting this into Eq.~(\ref{eq:Jdef}) gives
\begin{equation}
\bar\theta_i=\frac{8q_ia}{3\pi k_i}
=\frac{8Q_i}{3\pi^2ak_i} .
\label{eq:single}
\end{equation}
The second form uses $q_i=Q_i/(\pi a^2)$.

\subsection{Check through the local temperature}

The same mean follows from the temperature profile. Take a point at distance $s$ from the centre of the contact circle, and draw lines through it at angle $\varphi$ to the radius. Each line passes the centre at distance $s|\sin\varphi|$, so its chord has length $2\sqrt{a^2-s^2\sin^2\varphi}$. In polar coordinates about the point, the integral in Eq.~(\ref{eq:superposition}) is the sum of these chord lengths over half a turn:
\begin{equation}
\theta_i(s)=\frac{q_i}{\pi k_i}\int_0^\pi
\sqrt{a^2-s^2\sin^2\varphi}\,d\varphi .
\label{eq:profile}
\end{equation}

To average over the circle, multiply by $2s/a^2$ and integrate over $s$. The radial integral is
\begin{equation}
\int_0^a s\sqrt{a^2-s^2\sin^2\varphi}\,ds
=\frac{a^3}{3}\,\frac{1-|\cos\varphi|^3}{\sin^2\varphi} .
\end{equation}
The two halves of the interval $0\le\varphi\le\pi$ contribute equally. For $0\le\varphi\le\pi/2$, dividing numerator and denominator by $1-\cos\varphi$ gives
\begin{equation}
\frac{1-\cos^3\varphi}{\sin^2\varphi}
=\frac{1+\cos\varphi+\cos^2\varphi}{1+\cos\varphi}
=\cos\varphi+\frac{1}{1+\cos\varphi} .
\end{equation}
Each of the last two terms integrates to 1 over this quarter turn, so the full angular integral is 4. The mean is
\begin{equation}
\bar\theta_i=\frac{2}{a^2}\,\frac{q_i}{\pi k_i}\,\frac{a^3}{3}\,4
=\frac{8q_ia}{3\pi k_i},
\end{equation}
in agreement with Eq.~(\ref{eq:single}).

Equation~(\ref{eq:profile}) also gives the rises at the centre and at the rim:
\begin{equation}
\theta_i(0)=\frac{q_ia}{k_i}=\frac{3\pi}{8}\,\bar\theta_i,
\qquad
\theta_i(a)=\frac{2q_ia}{\pi k_i}=\frac34\,\bar\theta_i .
\label{eq:extremes}
\end{equation}
The integrand in Eq.~(\ref{eq:profile}) decreases with $s$ wherever $\sin\varphi\ne0$, so the centre is the hottest point of the circle and the rim the coolest.

\subsection{Division of heat between the bodies}

Both mean surface temperatures equal the common value $\Delta T$. Solving Eq.~(\ref{eq:single}) for the heat flow gives
\begin{equation}
Q_i=\frac{3\pi^2a}{8}\,k_i\,\Delta T .
\label{eq:flow}
\end{equation}
Adding the two flows and using Eq.~(\ref{eq:balance}),
\begin{equation}
Q=\frac{3\pi^2a}{8}\,(k_1+k_2)\,\Delta T,
\qquad
\Delta T=\frac{8Q}{3\pi^2a(k_1+k_2)} .
\label{eq:two}
\end{equation}
With $Q=4\mu PXf$ from Eq.~(\ref{eq:power}), this becomes
\begin{equation}
\Delta T=\frac{32\,\mu PXf}{3\pi^2a(k_1+k_2)},
\end{equation}
which is Eq.~(\ref{eq:result}).

The share of each body follows from dividing Eq.~(\ref{eq:flow}) by Eq.~(\ref{eq:two}):
\begin{equation}
\frac{Q_i}{Q}=\frac{k_i}{k_1+k_2} .
\label{eq:share}
\end{equation}
The better conductor takes the larger share. The two bodies act as thermal resistances $8/(3\pi^2ak_i)$ in parallel, which is why the conductivities add.

Equation~(\ref{eq:share}) implies $q_1/k_1=q_2/k_2$. By Eq.~(\ref{eq:profile}) the two surface temperatures then agree at every point of the circle. Matching the means has matched the local temperatures as well, so the solution has no temperature jump across the contact.

\subsection{Using the formula}

\textbf{Amplitude convention.} If a data sheet gives the peak-to-peak relative travel $S=2X$, the formula reads
\begin{equation}
\Delta T=\frac{16\,\mu PSf}{3\pi^2a(k_1+k_2)} .
\end{equation}
Inserting $S$ in place of $X$ in Eq.~(\ref{eq:result}) would double the calculated rise.

\textbf{Contact size.} At fixed force, $\Delta T$ varies as $1/a$. At fixed mean pressure $p=P/(\pi a^2)$ the dependence is reversed:
\begin{equation}
\Delta T=\frac{32\,\mu pXfa}{3\pi(k_1+k_2)} .
\end{equation}
A larger contact under the same pressure runs hotter, because the friction power grows as $a^2$ while the thermal resistance falls as $1/a$.

\subsection{Replacing a rectangle by a circle}

A ribbon contact of length $\ell$ and width $w$ is replaced by the circle of equal area:
\begin{equation}
a=\sqrt{\frac{\ell w}{\pi}} .
\label{eq:equal}
\end{equation}
The effect of this replacement can be calculated. Equations~(\ref{eq:point}) and (\ref{eq:superposition}) hold for a heated patch of any shape. For a uniformly heated rectangle of area $A=\ell w$, the mean rise is
\begin{equation}
\bar\theta_i=\frac{Q_i}{2\pi k_i}\,\frac{J_{\rm R}}{A^2},
\end{equation}
where $J_{\rm R}$ is the double integral of Eq.~(\ref{eq:Jdef}) taken over the rectangle. Matching the mean temperatures again divides the heat in proportion to $k_i$. At equal power and area, the mean rises of rectangle and circle are therefore in the ratio
\begin{equation}
\eta=\frac{J_{\rm R}}{J} .
\label{eq:eta}
\end{equation}

To find $J_{\rm R}$, sort the pairs of points by their separations $x$ along the length and $y$ along the width. Along the length, separations between $x$ and $x+dx$ have weight $2(\ell-x)\,dx$, where the factor 2 counts both orders of the points. The width gives $2(w-y)\,dy$. Thus
\begin{equation}
J_{\rm R}=4\int_0^\ell\!\int_0^w
\frac{(\ell-x)(w-y)}{\sqrt{x^2+y^2}}\,dy\,dx .
\label{eq:JRint}
\end{equation}
Write $d=\sqrt{\ell^2+w^2}$, $\alpha=\operatorname{arsinh}(w/\ell)$ and $\beta=\operatorname{arsinh}(\ell/w)$. Expanding the product requires four elementary integrals over the same ranges:
\begin{align}
\iint\frac{dx\,dy}{\sqrt{x^2+y^2}}&=\ell\alpha+w\beta,\\
\iint\frac{x\,dx\,dy}{\sqrt{x^2+y^2}}&=\tfrac12\left(wd+\ell^2\alpha-w^2\right),\\
\iint\frac{y\,dx\,dy}{\sqrt{x^2+y^2}}&=\tfrac12\left(\ell d+w^2\beta-\ell^2\right),\\
\iint\frac{xy\,dx\,dy}{\sqrt{x^2+y^2}}&=\tfrac13\left(d^3-\ell^3-w^3\right).
\end{align}
Their coefficients in the expanded product are $\ell w$, $-w$, $-\ell$ and $1$. Collecting terms with $w^2d+\ell^2d=d^3$ and multiplying by 4 gives
\begin{equation}
J_{\rm R}=2\ell^2w\,\alpha+2\ell w^2\beta
+\tfrac23\left(\ell^3+w^3-d^3\right).
\label{eq:JR}
\end{equation}

\subsection{Numerical illustration: an aluminium ribbon contact}

Consider a model aluminium ribbon with a contact 1 mm long and 0.5 mm wide. The normal force is 10 N, the relative displacement amplitude is 2 $\mu$m, and the frequency is 60 kHz. The coefficient of friction is assumed to be 0.3. The ribbon and the tool above it are treated as one half-space with an assumed conductivity $k_1=$ 200 W/(m\,K). The pad and the substrate below it form the other, with an assumed $k_2=$ 100 W/(m\,K). The temperatures obtained are those of this model.

\textbf{Equivalent radius.} Equation~(\ref{eq:equal}) gives $a=$ 0.399 mm.

\textbf{Friction power.} Equation~(\ref{eq:power}) gives $Q=$ 1.44 W. By Eq.~(\ref{eq:share}), 0.960 W flows into the ribbon side and 0.480 W into the pad side.

\textbf{Mean rise.} Equation~(\ref{eq:result}) gives
\begin{equation}
\Delta T=3.25\ \mathrm{K} .
\end{equation}
By Eq.~(\ref{eq:extremes}), the cycle-averaged rise is 3.83 K at the centre of the equivalent circle and 2.44 K at its rim.

\textbf{Effect of the shape.} For this rectangle, Eqs.~(\ref{eq:eta}) and (\ref{eq:JR}) give $\eta=$ 0.960. The uniformly heated rectangle would have a mean rise of 3.12 K at the same power, so the equal-area circle overestimates the rectangular model's mean rise by 4.2\,\%.